# Cotangent coupling and its sign rule for Poisson's equation on triangles

Before a thin-film device is simulated, one has to decide whether its triangular mesh can be used as it stands or whether some edges must first be exchanged or nodes moved. Films are thin and channels are long, so the triangles are often flat. A flat pair of triangles can give the discrete Poisson equation a negative capacitance between two neighbouring nodes, and the computed potential may then leave the range set by the contacts even where there is no charge. In a material of uniform scalar permittivity, two angles per edge decide whether this capacitance is negative.

## Setting and theorem

The equation is

$$-\nabla\cdot(\varepsilon\nabla u)=\rho ,$$

with potential $u$, charge density $\rho$ and permittivity $\varepsilon$, in SI units. Device and charge are uniform along the width, so the problem is two-dimensional. The assumptions are:

1. The mesh consists of triangles of nonzero area, and neighbouring triangles share a whole edge.
2. The potential is continuous and linear in each triangle, $u=\sum_j u_j\varphi_j$. The hat function $\varphi_j$ is 1 at node $j$ and 0 at every other node.
3. The permittivity is a scalar with the same value everywhere.

For two different nodes the coupling is defined as

$$w_{ij}=-\int\nabla\varphi_i\cdot\nabla\varphi_j\,dA .$$

It is dimensionless, and $\varepsilon w_{ij}$ is a capacitance per unit width.

**Theorem.** Let $ij$ be an interior edge, and let $\alpha$ and $\beta$ be the angles opposite it in its two triangles. Then

$$w_{ij}=\tfrac12(\cot\alpha+\cot\beta),$$

and $w_{ij}\ge0$ if and only if $\alpha+\beta\le\pi$.

## Why $w_{ij}$ is a coupling

**Lemma 1.** At every node $i$ whose potential is not prescribed and which does not lie on the boundary,

$$\varepsilon\sum_{j\ne i}w_{ij}(u_i-u_j)=\int\rho\,\varphi_i\,dA .$$

*Proof.* Multiply the Poisson equation by $\varphi_i$ and integrate by parts. The boundary term vanishes because $\varphi_i$ is zero on the boundary. With $S_{ij}=\int\nabla\varphi_i\cdot\nabla\varphi_j\,dA$ this gives $\varepsilon\sum_jS_{ij}u_j=\int\rho\varphi_i\,dA$. The hat functions sum to 1, whose gradient is zero, so $\sum_jS_{ij}=0$ and $S_{ii}=-\sum_{j\ne i}S_{ij}=\sum_{j\ne i}w_{ij}$. Therefore

$$\sum_jS_{ij}u_j=S_{ii}u_i-\sum_{j\ne i}w_{ij}u_j=\sum_{j\ne i}w_{ij}(u_i-u_j).\qquad\square$$

Each term on the left is the charge of a capacitor between two nodes. A negative $w_{ij}$ is a negative capacitor in this equivalent network. It belongs to the discretisation, not to the material.

## One triangle

**Lemma 2.** A triangle with vertices $i,j,k$ and angle $\alpha$ at $k$ contributes $\tfrac12\cot\alpha$ to $w_{ij}$.

*Proof.* Let $A$ be the area, $l_i=|jk|$ and $l_j=|ik|$ the sides opposite $i$ and $j$, and $h_i=2A/l_i$, $h_j=2A/l_j$ the heights on them. The function $\varphi_i$ vanishes on side $jk$ and rises to 1 at $i$. Its gradient is thus perpendicular to $jk$, points towards $i$, and has length $1/h_i$. The same holds for $j$.

To find the angle between the gradients, let $\mathbf e_i$ and $\mathbf e_j$ be unit vectors from $k$ towards $i$ and $j$, so that $\mathbf e_i\cdot\mathbf e_j=\cos\alpha=c$. The gradient of $\varphi_i$ points along $\mathbf e_i-c\,\mathbf e_j$, the part of $\mathbf e_i$ perpendicular to side $jk$. That of $\varphi_j$ points along $\mathbf e_j-c\,\mathbf e_i$. Both vectors have length $\sin\alpha$, and

$$(\mathbf e_i-c\,\mathbf e_j)\cdot(\mathbf e_j-c\,\mathbf e_i)=c-c-c+c^3=-c\,(1-c^2)=-\cos\alpha\sin^2\alpha .$$

Division by the two lengths leaves $-\cos\alpha$ as the cosine between the gradients. The gradients are constant in the triangle, so its contribution is

$$-A\,\nabla\varphi_i\cdot\nabla\varphi_j=\frac{A\cos\alpha}{h_ih_j}=\frac{l_il_j\cos\alpha}{4A}=\frac{\cos\alpha}{2\sin\alpha}.$$

The last step uses $2A=l_il_j\sin\alpha$. $\square$

An acute opposite angle contributes a positive amount, a right angle nothing, and an obtuse angle a negative amount.

## Proof of the theorem

Both $\varphi_i$ and $\varphi_j$ are nonzero only in the two triangles that share edge $ij$. Adding their contributions gives the formula. For the sign,

$$\cot\alpha+\cot\beta=\frac{\cos\alpha\sin\beta+\cos\beta\sin\alpha}{\sin\alpha\sin\beta}=\frac{\sin(\alpha+\beta)}{\sin\alpha\sin\beta}.$$

Each angle lies strictly between 0 and $\pi$, so the denominator is positive. The sum lies strictly between 0 and $2\pi$, where the sine is positive below $\pi$, zero at $\pi$ and negative above it. $\square$

**Remark (flat and rectangular meshes).** Let two equal isosceles triangles of height $h$ share a base of length $L$. Half the apex angle has tangent $L/(2h)$, and $\cot2x=(1-\tan^2x)/(2\tan x)$ gives

$$w=\cot\alpha=\frac hL-\frac L{4h}.$$

The coupling changes sign at $L=2h$ and tends to $-L/(4h)$ for very flat triangles. Flatness alone is not the cause, however. If a rectangle of width $a$ and height $b$ is cut along a diagonal, both angles opposite the diagonal are right angles, and its coupling is zero. A horizontal edge between two such rectangles of equal height has opposite angles with cotangent $b/a$, so its coupling is $b/a>0$ at any aspect ratio.

## Circles and the edge flip

**Lemma 3.** The coupling equals the signed distance between the circumcentres of the two triangles divided by the edge length. It is nonnegative if and only if the fourth vertex is not inside the circumcircle of the first triangle.

*Proof.* Place $i$ at $(0,0)$, $j$ at $(L,0)$ and $k$ at $(s,h)$ with $h>0$. The circumcentre is $(L/2,y)$. Equal distances to $k$ and $i$ require

$$(s-L/2)^2+(h-y)^2=L^2/4+y^2\quad\Rightarrow\quad y=\frac{s^2-sL+h^2}{2h}.$$

The vectors from $k$ to $i$ and $j$ are $(-s,-h)$ and $(L-s,-h)$. Their scalar product is $s^2-sL+h^2$, and the magnitude of their cross product is $Lh$. The ratio is $\cot\alpha$, so $y=\tfrac L2\cot\alpha$. By reflection, the circumcentre of the lower triangle is at height $-\tfrac L2\cot\beta$. The upper height minus the lower one, divided by $L$, is $w_{ij}$.

Let the fourth vertex be $(t,-g)$ with $g>0$. Its squared distance from the upper circumcentre minus the squared radius is

$$(t-L/2)^2+(g+y)^2-L^2/4-y^2=t^2-tL+g^2+2gy .$$

As for $k$, $t^2-tL+g^2=Lg\cot\beta$, and $2gy=Lg\cot\alpha$. The difference is $2Lg\,w_{ij}$, which has the sign of $w_{ij}$. $\square$

In a box method whose cell faces join circumcentres, the first statement is the ratio of face length to node distance. A negative value means that the circumcentres have changed order. The second statement is the local Delaunay condition.

**Lemma 4.** If $\alpha+\beta>\pi$, the edge can be replaced by the other diagonal of its quadrilateral, and the new edge has positive coupling.

*Proof.* The angles of the two triangles add to $2\pi$. The quadrilateral has angles $\alpha$ and $\beta$ at two corners, so its angles at $i$ and $j$ add to $2\pi-\alpha-\beta<\pi$. All four corner angles are then below $\pi$. The quadrilateral is convex and its other diagonal lies inside it. The angles opposite that diagonal are the corner angles at $i$ and $j$. Their sum is below $\pi$, and the theorem applies. $\square$

The flip also changes angles opposite the four outer edges, so these must be examined again.

In 500 randomly drawn pairs of triangles, 177 had a negative coupling. The cotangent formula, the sign rule and both statements of Lemma 3 held in every case, and the flip gave a positive coupling in all 177.

## What a nonnegative coupling guarantees

**Proposition.** Let the mesh be connected, let all boundary nodes have prescribed potentials, let $\rho=0$, and let every interior edge satisfy $w_{ij}\ge0$. Then no free node has a potential outside the range of the boundary values.

*Proof.* Suppose the largest nodal value $M$ exceeds every boundary value, and let $I$ be the set of nodes where it occurs. All of them are free. Sum Lemma 1 over $I$. Terms between two members vanish, which leaves

$$\sum_{i\in I}\sum_{j\notin I}w_{ij}(M-u_j)=0 .$$

No term is negative and every $M-u_j$ is positive, so every $w_{ij}$ in this sum is zero. Now take $v=\sum_{i\in I}\varphi_i$. Since the rows of $S$ sum to zero,

$$\int|\nabla v|^2dA=\sum_{i,j\in I}S_{ij}=\sum_{i\in I}\sum_{j\notin I}w_{ij}=0 .$$

Thus $v$ is constant. But it is 1 on $I$ and 0 on the boundary, a contradiction. Replacing $u$ by $-u$ gives the lower bound. $\square$

The condition is sufficient. It is not necessary: a mesh with a negative coupling may still give a potential within bounds for particular boundary values and, when there are many free nodes, sometimes for all boundary values. With a single free node $i$, however, some data do violate the bound: set a neighbour $j$ with $w_{ij}<0$ to 1 V and the others to 0 V. Lemma 1 then gives

$$u_i=\frac{w_{ij}}{\sum_kw_{ik}}\times1\ \mathrm V<0,$$

because the denominator is $S_{ii}=\int|\nabla\varphi_i|^2dA>0$.

If part of the boundary is insulating and its nodes are free, its edges have one triangle each and coupling $\tfrac12\cot\alpha$. For the same proof to work, it is then enough that $\alpha\le\pi/2$ there as well. With charge present, a potential outside the contact range can be physical.

## A flat patch in a gallium oxide film

Consider a patch of depleted amorphous $\mathrm{Ga_2O_3}$, 60 nm long and at most 16 nm high, with relative permittivity roughly 10. Node 0 at $(0,0)$ is free. The boundary nodes, in nm, are 1 at $(40,0)$, 2 at $(18,6)$, 3 at $(-20,8)$, 4 at $(-20,-8)$ and 5 at $(24,-8)$. Node 1 is held at 1 V and the others at 0 V, with linear variation between them. Charge is left out at first.

Edge 0–1 has nodes 2 and 5 opposite it. The ratio of scalar to cross product used in Lemma 3 gives

$$\cot\alpha=\frac{(-18)(22)+(-6)(-6)}{240}=-1.5,\qquad
\cot\beta=\frac{(-24)(16)+(8)(8)}{320}=-1.0 .$$

The angles are 146.3° and 135.0°. Their sum, 281.3°, is far above 180°, and $w_{01}=\tfrac12(-1.5-1.0)=-1.25$. The corresponding capacitance per width, $\varepsilon w_{01}$, is about $-110$ aF/µm.

The couplings of node 0 to nodes 2, 3, 4 and 5 are 3.303, 1.473, 1.700 and 2.250. All five add to 7.476, so

$$u_0=\frac{-1.25}{7.476}\times1\ \mathrm V=-0.167\ \mathrm V .$$

No potential below 0 V is possible in the continuous problem, which has no charge and no boundary value below zero.

Flipping edge 0–1 to edge 2–5 gives opposite angles that sum to $360°-281.3°=78.7°$ and a coupling of 1.225, or about 110 aF/µm. Node 0 is now joined only to nodes at 0 V, so its computed potential is 0 V.

**Refinement.** Joining the midpoints of the sides divides each triangle into four similar ones. Each half of an old edge has the same opposite angles as before, so its coupling is unchanged: the pieces of edge 0–1 keep $w=-1.25$ at every level. A new edge inside a triangle is parallel to one of the old sides, and both its opposite angles equal the angle opposite that side. An obtuse angle therefore creates further negative couplings.

The potential at node 0 nevertheless converges. Over the original mesh and six refinements it is $-167.2$, $-57.1$, $-12.8$, $-1.0$, $1.2$, $1.6$ and $1.7$ mV. The flipped mesh, refined six times, also gives 1.7 mV. It is not safe under this refinement either: its triangles 0–2–3 and 0–4–5 have angles of about 140° at node 0, so the first refinement already creates negative couplings and an undershoot of about $-2$ mV at a new node. Refinement removes the undershoot at node 0 without removing its algebraic cause. The unrefined flipped mesh is wrong by about 1.7 mV, the original one by about 169 mV.

For nondegenerate electrons with a fixed Fermi level, the density varies as $\exp(u/V_T)$, where $V_T=25.85$ mV at 300 K. The original coarse mesh therefore multiplies the density at node 0 by

$$\exp\!\left(\frac{-167.2-1.7}{25.85}\right)\approx1.5\times10^{-3}.$$

In this depleted patch the density is negligible either way. The factor would matter where a current is limited by the potential at such a node.

## Where the angle rule fails

**Different permittivities.** If the two triangles have scalar permittivities $\varepsilon_1$ and $\varepsilon_2$, Lemma 2 holds in each, and the capacitance per width becomes

$$C_{ij}=\tfrac12(\varepsilon_1\cot\alpha+\varepsilon_2\cot\beta).$$

The angle sum no longer fixes the sign. Take the film with relative permittivity 10 against silicon dioxide with roughly 3.9. Angles of 110° in the film and 60° in the oxide sum to 170°, yet $C_{ij}/\varepsilon_0\approx-0.69$. Angles of 75° and 110° sum to 185°, yet $C_{ij}/\varepsilon_0\approx+0.63$. An interface edge cannot simply be flipped, because the new triangles would straddle two materials. If both opposite angles are at most 90°, the coupling is nonnegative for any positive scalar permittivities. Rectangles aligned with the layers and cut along diagonals meet this condition.

**Anisotropic permittivity.** For principal values $\varepsilon_x,\varepsilon_y$ along the axes, set $x'=x/\sqrt{\varepsilon_x}$ and $y'=y/\sqrt{\varepsilon_y}$. Then $\varepsilon_x\partial_x\varphi_i\partial_x\varphi_j=\partial_{x'}\varphi_i\partial_{x'}\varphi_j$, likewise for $y$, and $dA=\sqrt{\varepsilon_x\varepsilon_y}\,dA'$. Hence

$$C_{ij}=\tfrac12\sqrt{\varepsilon_x\varepsilon_y}\,(\cot\alpha'+\cot\beta'),$$

where the angles are measured in the scaled coordinates. The sign rule survives for $\alpha'+\beta'$, not for the angles in the drawing. If the film crystallised and had relative values of 10 along it and 12 across it, $C_{01}/\varepsilon_0$ would change from $-12.50$ to $-15.35$, about 23% larger in magnitude.

## The patch beside a real film

The material values here are rough typical ones, and the geometry and voltages are chosen. A real amorphous film breaks two assumptions in particular. Its surfaces are not generally held at potentials that vary linearly between chosen points, and with other boundary conditions the potential at node 0 can be quite different. It also contains charge, whose effect can be estimated with the boundary values kept as they are. A uniform donor charge of $10^{17}\ \mathrm{cm^{-3}}$ would raise node 0 by 4.9 mV. A trap density of $10^{18}\ \mathrm{cm^{-3}}$, all charged, would shift it by 49 mV. Both exceed the charge-free value of 1.7 mV, which is therefore no prediction for a device, but the false undershoot is more than three times the larger shift.

Degeneracy matters less here, and so does confinement where the patch is thick. With the band edge 0.3 eV above the Fermi level at node 1 and an effective mass of 0.3 electron masses, the electron density there is $3.8\times10^{13}\ \mathrm{cm^{-3}}$ at 300 K and $1.1\times10^{15}\ \mathrm{cm^{-3}}$ at 400 K, both well below the donor density. The band-edge occupation at 300 K is about $10^{-5}$, so degeneracy is negligible. Confinement in a 16 nm well, the greatest height of the patch, costs 4.9 meV, less than the thermal energy. This cost grows as the inverse square of the height. If the edges of the patch were real surfaces, the estimate would fail near node 1, where the patch narrows to a point, and so would the classical density given there.

The largest field on the finest mesh is 0.97 MV/cm, in a flat triangle beside node 5. This value is not converged: the flipped mesh at the same level gives 0.80 MV/cm, and the continuous solution at that place is about 0.73 MV/cm. The linear boundary data imply a limit of 1.25 MV/cm exactly at node 5 and a larger one, 2.07 MV/cm, exactly at node 2, which that mesh does not resolve. The field approaches this limit only at distances far below an atomic spacing, so the limit serves as a cautious upper value. Even so, it is below a rough breakdown field of 3 MV/cm. If it held across a whole 1 eV triangular barrier, about 5 nm wide, the tunnelling factor would be about $10^{-8}$. The actual field falls off well within that distance: along the inward normal from node 2 the potential rises by less than 0.1 V, so such a barrier would not close there, and the factor is only a generous upper estimate. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Random edge cases: 500, with negative coupling: 177
Node 0: x = 0 nm, y = 0 nm, free
Node 1: x = 40 nm, y = 0 nm, held at 1 V
Node 2: x = 18 nm, y = 6 nm, held at 0 V
Node 3: x = -20 nm, y = 8 nm, held at 0 V
Node 4: x = -20 nm, y = -8 nm, held at 0 V
Node 5: x = 24 nm, y = -8 nm, held at 0 V
Edge 0-1: angle at node 2 = 146.31 deg
Edge 0-1: angle at node 5 = 135.00 deg
Edge 0-1: angle sum = 281.31 deg
Cotangents at nodes 2 and 5: -1.5000, -1.0000
Coupling w of edge 0-1 = -1.2500
Coupling w of edge 0-2 = 3.3030
Coupling w of edge 0-3 = 1.4727
Coupling w of edge 0-4 = 1.7000
Coupling w of edge 0-5 = 2.2500
Sum of couplings at node 0 = 7.4758
Film relative permittivity (rough) = 10.0
Edge 0-1 capacitance per width = -110.7 aF/um
Flipped edge 2-5: angle sum = 78.69 deg
Flipped edge 2-5: coupling = 1.2255
Flipped edge capacitance per width = 108.5 aF/um
Node 0 potential after flip, coarse = 0.00 mV
Node 0 potential, refinement 0 = -167.207 mV
Node 0 potential, refinement 1 = -57.070 mV
Node 0 potential, refinement 2 = -12.800 mV
Node 0 potential, refinement 3 = -0.981 mV
Node 0 potential, refinement 4 = 1.157 mV
Node 0 potential, refinement 5 = 1.563 mV
Node 0 potential, refinement 6 = 1.654 mV
Same, flipped mesh, refinement 6 = 1.690 mV
Thermal voltage at 300 K = 25.85 mV
False electron-density factor at node 0 = 1.46e-03
Oxide relative permittivity (rough) = 3.9
Interface, film 110 + oxide 60 deg: eps-weighted w = -0.694
Interface, film 75 + oxide 110 deg: eps-weighted w = 0.630
Donor density (rough) = 1e+17 cm^-3
Node 0 shift by donor charge = 4.92 mV
Trap density, all charged (rough) = 1e+18 cm^-3
Node 0 shift by trap charge, magnitude = 49.17 mV
Effective mass (rough) = 0.3 electron masses
Band edge above Fermi level at node 1 = 0.3 eV
Electrons at node 1, 300 K = 3.76e+13 cm^-3
Electrons at node 1, 400 K = 1.05e+15 cm^-3
Band-edge occupation at 300 K = 9.12e-06
Largest field, coarse mesh = 0.73 MV/cm
Largest field, finest mesh = 0.97 MV/cm
Largest limiting field at a corner = 2.07 MV/cm
Breakdown field (rough) = 3.0 MV/cm
Tunnel barrier (rough) = 1.0 eV
Tunnelling factor at corner field = 1.4e-08
Confinement energy, 16 nm well = 4.90 meV
Edge 0-1 eps-weighted w, isotropic eps 10 = -12.50
Edge 0-1 eps-weighted w, eps_x 10, eps_y 12 = -15.35
```
